**Proton-driven spin diffusion: static and spinning rates**

The program examines the exchange rate k = (π/2)b²F(0) between two rare spins and its spinning form k = (π/2)Σ|b_n|²F(nω_r). Here b is the secular dipolar coupling, b_n are its Fourier coefficients at the spinning frequency ω_r, and F is the normalized zero-quantum lineshape without the rare-spin flip-flop. For a model with four randomly flipping protons, it asserts that these formulas agree within stated tolerances with eigenvalues of the full stochastic Liouville problem, static and over one rotor period. It also asserts the magic-angle powder weights 1/15 and 1/30, and the second-order polarization loss for two rare spins coupled to five quantum protons. If the proton couplings and flip rate are taken as unaffected by the rotation, the mean powder rate falls from 23.0 s⁻¹ in the static sample to 8.3 s⁻¹ at 10 kHz and 0.545 s⁻¹ at 20 kHz. In a real solid the rotor also modulates the proton couplings, so these values do not predict the speed dependence of a real sample. With shift anisotropy, coefficients that include the shift phase reproduce the propagator rates, while the simple weights miss by up to 33 % in the cases computed. With rotor-modulated proton couplings, the general two-time formula agrees with the propagator, while its diagonal terms alone are 80 % too large in the example.

## Program and output

```python
"""Proton-driven spin diffusion between two rare spins S1, S2.

Result under test: dM1/dt = -k (M1 - M2) with
    static:    k = (pi/2) b^2 F(0)
    spinning:  k = (pi/2) sum_n |b_n|^2 F(n w_r)   (stationary lineshape)
b    secular rare-spin dipolar coupling, b = d P2(cos theta), rad/s
b_n  Fourier coefficients of b(t) under magic-angle spinning at w_r
F    normalized zero-quantum (ZQ) lineshape, F(w) = J(w - Delta)
J    its proton-induced part; Delta = isotropic offset difference
The difference M1 - M2 decays at 2k. The reference rates are eigenvalues of
the full stochastic Liouville problem, without expansion in b.
"""
import itertools
import numpy as np
from scipy.integrate import simpson
from scipy.linalg import expm

KHZ = 2 * np.pi * 1e3
d = 0.5 * KHZ
delta_iso = 3.0 * KHZ
proton_shift = np.array([6.0, 4.0, 2.5, 1.5]) * KHZ
flip_rate = 1.0e4

# ---------- ZQ lineshape by quadrature of the analytic ZQ signal ----------
tau = np.linspace(0.0, 1.0e-3, 20001)
signal = np.ones_like(tau)
for a in proton_shift:
    s = np.sqrt(complex(flip_rate**2 - a**2))
    signal = signal * (np.exp(-flip_rate * tau) * (
        np.cosh(s * tau) + flip_rate / s * np.sinh(s * tau))).real


def J(w):
    return simpson(signal * np.cos(w * tau), x=tau) / np.pi


def F(w):
    return J(w - delta_iso)


w_grid = np.arange(-80, 81) * KHZ
area = np.sum([J(w) for w in w_grid]) * KHZ
assert abs(area - 1) < 1e-3

# ---------- stochastic Liouville description of the same model ----------
configs = np.array(list(itertools.product([1, -1], repeat=4)))
n_conf = len(configs)
n_diff = (configs[:, None, :] != configs[None, :, :]).sum(axis=2)
jumps = flip_rate * (n_diff == 1) - 4 * flip_rate * np.eye(n_conf)
rot_z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 0]], float)
rot_x = np.array([[0, 0, 0], [0, 0, -1], [0, 1, 0]], float)
L_jump = np.kron(jumps, np.eye(3))
L_flipflop = np.kron(np.eye(n_conf), rot_x)
static_freq = delta_iso + configs @ proton_shift


def liouvillian(freq, b):
    return L_jump + np.kron(np.diag(freq), rot_z) + b * L_flipflop


def static_decay(b):
    """Slowest decay rate (= 2k) of the polarization difference."""
    return -np.linalg.eigvals(liouvillian(static_freq, b)).real.max()


def spinning_decay(freqs, b_t, w_r):
    """Same, from the propagator over one rotor period."""
    period = 2 * np.pi / w_r
    dt = period / len(b_t)
    U = np.eye(3 * n_conf)
    for freq, b in zip(freqs, b_t):
        U = expm(liouvillian(freq, b) * dt) @ U
    return -np.log(np.abs(np.linalg.eigvals(U)).max()) / period


def p2_rotor(beta, azimuth, n, offset=0.5):
    """P2 of the angle between field and a vector turning with the rotor."""
    magic = np.arccos(1 / np.sqrt(3))
    angle = 2 * np.pi * (np.arange(n) + offset) / n + azimuth
    cosine = (np.sin(beta) * np.cos(angle) * np.sin(magic)
              + np.cos(beta) * np.cos(magic))
    return 1.5 * cosine**2 - 0.5


print("MODEL")
print(f"dipolar constant |d|/2pi = {d/KHZ*1e3:.0f} Hz")
print(f"offset difference Delta/2pi = {delta_iso/KHZ:.1f} kHz")
print("proton shifts of ZQ frequency (+-):",
      ", ".join(f"{a/KHZ:.1f}" for a in proton_shift), "kHz")
print(f"proton flip rate = {flip_rate:.0f} 1/s")
print(f"area of J over +-80 kHz = {area:.5f}")

# ---------- isolated pair ----------
_, vec = np.linalg.eigh(0.5 * np.array([[delta_iso, -d], [-d, -delta_iso]]))
max_transfer = 4 * (vec[0, 0] * vec[1, 0])**2
assert abs(max_transfer - d**2 / (d**2 + delta_iso**2)) < 1e-12
print(f"isolated pair, b=d: largest transfer = {100*max_transfer:.2f} %")

# ---------- static rate ----------
print("STATIC, b = d")
errors = []
for b in (d, d / 2):
    errors.append(static_decay(b) / (np.pi * b**2 * F(0)) - 1)
assert abs(errors[0]) < 0.03      # corrections of relative order b^2
assert 3 < errors[0] / errors[1] < 5
print(f"F(0) = {F(0)*1e6:.3f} microseconds")
print(f"k formula = {np.pi/2*d**2*F(0):.2f} 1/s")
print(f"k Liouville = {static_decay(d)/2:.2f} 1/s")
print(f"relative deviation, b=d: {100*errors[0]:.3f} %")
print(f"relative deviation, b=d/2: {100*errors[1]:.3f} %")

nodes, weights = np.polynomial.legendre.leggauss(6)
nodes, weights = nodes[3:], weights[3:]
k_powder = np.pi / 10 * d**2 * F(0)
k_exact = sum(wt * static_decay(d * (1.5 * c**2 - 0.5)) / 2
              for c, wt in zip(nodes, weights))
assert abs(k_exact / k_powder - 1) < 0.02
print(f"powder mean k: formula {k_powder:.2f}, Liouville {k_exact:.2f} 1/s")

# ---------- geometry of the rotor harmonics ----------
mean_sq = np.zeros(3)
for c, wt in zip(nodes, weights):
    beta = np.arccos(c)
    harm = np.abs(np.fft.fft(p2_rotor(beta, 0.0, 32)) / 32)
    assert harm[0] < 1e-12
    assert abs(harm[1] - np.sqrt(2) * abs(np.sin(2 * beta)) / 4) < 1e-12
    assert abs(harm[2] - np.sin(beta)**2 / 4) < 1e-12
    mean_sq += wt * harm[:3]**2
assert np.allclose(mean_sq, [0, 1 / 15, 1 / 30], atol=1e-12)
print(f"powder mean |b_1/d|^2, |b_2/d|^2 = {mean_sq[1]:.5f}, {mean_sq[2]:.5f}")

# ---------- spinning, stationary lineshape, powder ----------
print("SPINNING, powder mean, stationary lineshape")
N = 200
for speed in (5, 10, 20):
    w_r = speed * KHZ
    f1p, f1m, f2p, f2m = F(w_r), F(-w_r), F(2 * w_r), F(-2 * w_r)
    k_formula = np.pi / 2 * d**2 * ((f1p + f1m) / 15 + (f2p + f2m) / 30)
    freqs = np.tile(static_freq, (N, 1))
    k_floquet = sum(
        wt * spinning_decay(freqs, d * p2_rotor(np.arccos(c), 0, N), w_r) / 2
        for c, wt in zip(nodes, weights))
    assert abs(k_floquet / k_formula - 1) < 0.02
    print(f"{speed} kHz: F(+1),F(-1) = {f1p*1e6:.4f}, {f1m*1e6:.4f} us")
    print(f"{speed} kHz: F(+2),F(-2) = {f2p*1e6:.4f}, {f2m*1e6:.4f} us")
    print(f"{speed} kHz: k formula {k_formula:.3f},"
          f" one-period propagator {k_floquet:.3f} 1/s")

# ---------- spinning with shift anisotropy ----------
print("SHIFT ANISOTROPY, one crystallite, 10 kHz")
w_r = 10 * KHZ
aniso = 10 * KHZ
beta_pair, beta_shift = np.radians(50), np.radians(45)
print(f"anisotropy difference/2pi = {aniso/KHZ:.0f} kHz; polar angles:"
      f" pair {np.degrees(beta_pair):.0f}, shift {np.degrees(beta_shift):.0f} deg")
b_t = d * p2_rotor(beta_pair, 0.0, N)
order = np.rint(np.fft.fftfreq(N, 1 / N)).astype(int)
J_side = {n: J(n * w_r - delta_iso) for n in range(-14, 15)}
naive_dev = []
for azimuth in (0, 90, 180):
    shift = aniso * p2_rotor(beta_shift, np.radians(azimuth), N)
    coef = np.fft.fft(shift)
    coef[0] = 0
    coef[1:] = coef[1:] / (1j * order[1:] * w_r)
    phase = np.exp(-1j * np.fft.ifft(coef).real)
    g2 = np.abs(np.fft.fft(b_t * phase) / N)**2
    a2 = np.abs(np.fft.fft(phase) / N)**2
    b2 = np.abs(np.fft.fft(b_t) / N)**2
    k_g = np.pi / 2 * sum(g2[n] * J_side[n] for n in range(-12, 13))
    k_naive = np.pi / 2 * sum(b2[n] * a2[m] * J_side[n + m]
                              for n in (-2, -1, 1, 2) for m in range(-12, 13))
    freqs = static_freq[None, :] + shift[:, None]
    k_floquet = spinning_decay(freqs, b_t, w_r) / 2
    assert abs(k_g / k_floquet - 1) < 0.02
    naive_dev.append(abs(k_naive / k_floquet - 1))
    print(f"azimuth {azimuth}: k with g_n {k_g:.3f}, with b_n {k_naive:.3f},"
          f" propagator {k_floquet:.3f} 1/s")
assert max(naive_dev) > 0.03

# ---------- spinning with rotor-modulated proton couplings ----------
print("MODULATED PROTON COUPLINGS, one crystallite, 10 kHz")
M, n_periods = 100, 60
d_weak = 0.05 * KHZ
dt = 2 * np.pi / w_r / M
polar = np.radians([35, 60, 80, 50])
azim = np.radians([20, 140, 250, 310])
modulation = np.array([a * p2_rotor(p, q, M)
                       for a, p, q in zip(proton_shift, polar, azim)])
freqs = delta_iso + (configs @ modulation).T
k_floquet = spinning_decay(freqs, d_weak * p2_rotor(beta_pair, 0, M), w_r) / 2
steps = np.array([expm((jumps + 1j * np.diag(f)) * dt) for f in freqs])
b_edge = d_weak * p2_rotor(beta_pair, 0, M, offset=0.0)
coherence = np.full((M, n_conf, 1), 1 / n_conf, complex)
start = np.arange(M)
full = 0.5 * np.mean(b_edge**2)       # trapezoid weight at zero delay
diagonal = full
for step in range(n_periods * M):
    coherence = steps[(start + step) % M] @ coherence
    G_now = coherence.sum(axis=(1, 2)).real
    bb = b_edge * b_edge[(start + step + 1) % M]
    full += np.mean(bb * G_now)
    diagonal += np.mean(bb) * np.mean(G_now)
k_full, k_diag = full * dt / 2, diagonal * dt / 2
assert np.abs(G_now).max() < 1e-3     # ZQ signal has decayed
assert abs(k_full / k_floquet - 1) < 0.03
assert abs(k_full - k_floquet) < abs(k_diag - k_floquet)
print(f"|d|/2pi here = {d_weak/KHZ*1e3:.0f} Hz")
print(f"k general two-time formula = {k_full:.5f} 1/s")
print(f"k diagonal terms only = {k_diag:.5f} 1/s")
print(f"k one-period propagator = {k_floquet:.5f} 1/s")

# ---------- quantum protons: two rare spins and five protons ----------
n_H = 5
sz = np.diag([0.5, -0.5])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])


def embed(op, site, n_spins):
    return np.kron(np.kron(np.eye(2**site), op), np.eye(2**(n_spins - site - 1)))


def pair_coupling(i, j, n_spins):
    zz = embed(sz, i, n_spins) @ embed(sz, j, n_spins)
    ff = embed(sp, i, n_spins) @ embed(sp.T, j, n_spins)
    return 2 * zz - 0.5 * (ff + ff.T)


A1 = np.array([7, -2, 3, 0.5, 1]) * KHZ
A2 = np.array([1, 2, 0.5, -1, -0.5]) * KHZ
b_q = 0.05 * KHZ
n_all = n_H + 2
S1, S2 = embed(sz, 0, n_all), embed(sz, 1, n_all)
H = delta_iso / 2 * (S1 - S2) + b_q * pair_coupling(0, 1, n_all)
H_protons = np.zeros((2**n_H, 2**n_H))
H_local = delta_iso / 2 * np.eye(2**n_H)
for j in range(n_H):
    H += 2 * (A1[j] * S1 + A2[j] * S2) @ embed(sz, j + 2, n_all)
    H_local += (A1[j] - A2[j]) * embed(sz, j, n_H)
    for i in range(j):
        D = 10 * KHZ / (j - i)**2
        H += D * pair_coupling(i + 2, j + 2, n_all)
        H_protons += D * pair_coupling(i, j, n_H)
E, V = np.linalg.eigh(H)
S1_e, S2_e = V.T @ S1 @ V, V.T @ S2 @ V
gaps = E[:, None] - E[None, :]
E_up, V_up = np.linalg.eigh(H_protons + H_local)
E_dn, V_dn = np.linalg.eigh(H_protons - H_local)
overlap = ((V_up.T @ V_dn)**2).ravel() / 2**n_H
zq_gaps = (E_up[:, None] - E_dn[None, :]).ravel()
print("QUANTUM PROTONS (2 rare spins + 5 protons)")
print(f"b/2pi = {b_q/KHZ*1e3:.0f} Hz")
for t in (5e-5, 1e-4, 2e-4):
    evolve = np.cos(gaps * t)
    norm = np.sum(S1_e**2)
    difference = np.sum((S1_e - S2_e) * S1_e * evolve) / norm
    total = np.sum((S1_e + S2_e) * S1_e * evolve) / norm
    delay = np.linspace(0, t, 801)
    G = np.exp(-1j * np.outer(delay, zq_gaps)) @ overlap
    assert np.abs((G * np.exp(1j * delta_iso * delay)).imag).max() < 1e-9
    loss = b_q**2 * simpson((t - delay) * G.real, x=delay)
    assert abs(total - 1) < 1e-10
    assert abs((1 - difference) / loss - 1) < 0.01
    print(f"t = {t*1e6:.0f} us: loss of difference, exact dynamics"
          f" {1-difference:.4e}, second order {loss:.4e}")

print("checks complete")
```

Output:

```
MODEL
dipolar constant |d|/2pi = 500 Hz
offset difference Delta/2pi = 3.0 kHz
proton shifts of ZQ frequency (+-): 6.0, 4.0, 2.5, 1.5 kHz
proton flip rate = 10000 1/s
area of J over +-80 kHz = 0.99992
isolated pair, b=d: largest transfer = 2.70 %
STATIC, b = d
F(0) = 7.421 microseconds
k formula = 115.05 1/s
k Liouville = 114.91 1/s
relative deviation, b=d: -0.122 %
relative deviation, b=d/2: -0.029 %
powder mean k: formula 23.01, Liouville 23.00 1/s
powder mean |b_1/d|^2, |b_2/d|^2 = 0.06667, 0.03333
SPINNING, powder mean, stationary lineshape
5 kHz: F(+1),F(-1) = 7.6733, 5.3844 us
5 kHz: F(+2),F(-2) = 5.9004, 1.8588 us
5 kHz: k formula 17.505, one-period propagator 17.520 1/s
10 kHz: F(+1),F(-1) = 5.9004, 1.8588 us
10 kHz: F(+2),F(-2) = 0.4461, 0.0759 us
10 kHz: k formula 8.289, one-period propagator 8.289 1/s
20 kHz: F(+1),F(-1) = 0.4461, 0.0759 us
20 kHz: F(+2),F(-2) = 0.0070, 0.0035 us
20 kHz: k formula 0.545, one-period propagator 0.545 1/s
SHIFT ANISOTROPY, one crystallite, 10 kHz
anisotropy difference/2pi = 10 kHz; polar angles: pair 50, shift 45 deg
azimuth 0: k with g_n 14.086, with b_n 14.836, propagator 14.083 1/s
azimuth 90: k with g_n 17.087, with b_n 14.836, propagator 17.097 1/s
azimuth 180: k with g_n 11.115, with b_n 14.836, propagator 11.114 1/s
MODULATED PROTON COUPLINGS, one crystallite, 10 kHz
|d|/2pi here = 50 Hz
k general two-time formula = 0.01425 1/s
k diagonal terms only = 0.02568 1/s
k one-period propagator = 0.01425 1/s
QUANTUM PROTONS (2 rare spins + 5 protons)
b/2pi = 50 Hz
t = 50 us: loss of difference, exact dynamics 8.4509e-05, second order 8.4511e-05
t = 100 us: loss of difference, exact dynamics 2.1252e-04, second order 2.1254e-04
t = 200 us: loss of difference, exact dynamics 4.6568e-04, second order 4.6580e-04
checks complete
```
